# Matched E and 1/E Breakdown Laws Still Predict Different Lifetimes: a numerical check

```python
# Result under test: two breakdown-lifetime laws matched in value and slope at
# stress field E0 have lifetime ratio
#     t_reciprocal(E) / t_linear(E) = exp(gamma*(E0-E)**2/E).
# t_linear = A*exp(-gamma*E), t_reciprocal = C*exp(G/E).
# gamma: minus the natural-log lifetime slope at E0 (cm/MV).
# Fields are in MV/cm, lifetimes in s, energies in eV and lengths in nm.
# Material parameters are rough values for a thermal SiO2 gate oxide.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipe, ellipk

stress_field, use_field = 10.0, 5.0
gamma, stress_life = 3.5, 100.0
thickness, temperature = 10.0, 398.0
year = const.Julian_year


def matched_log_life(shape, slope, field0, life0):
    """Fit ln(t)=a+b*shape(E) to a value and a slope at field0."""
    h = 1e-4 * field0
    derivative = (shape(field0 + h) - shape(field0 - h)) / (2 * h)
    a, b = np.linalg.solve([[1.0, shape(field0)], [0.0, derivative]],
                           [np.log(life0), -slope])
    return lambda field: a + b * shape(field)


# Symbolic matching starts from the two laws, not from the claimed ratio.
E, E0, g, t0 = sp.symbols("E E0 gamma t0", positive=True)
a, b, c, d = sp.symbols("a b c d", real=True)
linear_symbolic, reciprocal_symbolic = a + b * E, c + d / E
solution = sp.solve([
    linear_symbolic.subs(E, E0) - sp.log(t0),
    sp.diff(linear_symbolic, E).subs(E, E0) + g,
    reciprocal_symbolic.subs(E, E0) - sp.log(t0),
    sp.diff(reciprocal_symbolic, E).subs(E, E0) + g],
    [a, b, c, d], dict=True)[0]
difference = (reciprocal_symbolic - linear_symbolic).subs(solution)
assert sp.simplify(difference - g * (E0 - E)**2 / E) == 0
assert sp.simplify(solution[d] - g * E0**2) == 0

# Numerical matching and the curvature integral, on both sides of E0.
for slope, field0, field in [(3.5, 10, 5), (2.1, 9, 6), (4.0, 8, 10)]:
    linear = matched_log_life(lambda x: x, slope, field0, 70.0)
    reciprocal = matched_log_life(lambda x: 1 / x, slope, field0, 70.0)
    direct = reciprocal(field) - linear(field)
    formula = slope * (field0 - field)**2 / field
    curvature = quad(lambda x: (x - field) * 2 * slope * field0**2 / x**3,
                     field, field0)[0]
    assert abs(direct - formula) < 2e-6
    assert abs(direct - curvature) < 2e-6
    assert direct > 0

log_linear = matched_log_life(lambda x: x, gamma, stress_field, stress_life)
log_reciprocal = matched_log_life(lambda x: 1 / x, gamma, stress_field,
                                  stress_life)
reciprocal_constant = gamma * stress_field**2
exponent = gamma * (stress_field - use_field)**2 / use_field
life_linear = np.exp(log_linear(use_field))
life_reciprocal = np.exp(log_reciprocal(use_field))
assert abs(np.log(life_linear / stress_life)
           - gamma * (stress_field - use_field)) < 2e-6
assert abs(np.log(life_reciprocal / stress_life)
           - gamma * stress_field * (stress_field - use_field)
           / use_field) < 2e-6

# Field at which the extrapolated lifetimes differ tenfold.
L = np.log(10.0)
tenfold_field = stress_field + L / (2 * gamma) - np.sqrt(
    stress_field * L / gamma + L**2 / (4 * gamma**2))
tenfold_root = brentq(lambda x: log_reciprocal(x) - log_linear(x) - L,
                      2.0, stress_field)
assert abs(tenfold_field - tenfold_root) < 1e-6

# Largest permitted field for ten years in each law.
log_gain = np.log(10 * year / stress_life)
ten_linear = stress_field - log_gain / gamma
ten_reciprocal = 1 / (1 / stress_field + log_gain / reciprocal_constant)
for law, field in [(log_linear, ten_linear), (log_reciprocal, ten_reciprocal)]:
    root = brentq(lambda x: law(x) - np.log(10 * year), 2, stress_field)
    assert abs(root - field) < 1e-6

# A straight-line fit to reciprocal-law lifetimes in a narrow stress window.
window = np.linspace(9.5, 10.5, 5)
fit = np.polyfit(window, log_reciprocal(window), 1)
largest_residual = np.max(np.abs(np.polyval(fit, window)
                                 - log_reciprocal(window)))
assert largest_residual < 0.1
near_field = 9.9
near_difference = log_reciprocal(near_field) - log_linear(near_field)
near_estimate = gamma * (stress_field - near_field)**2 / stress_field
assert abs(near_difference / near_estimate - 1) < 0.02

# Weibull spread and sample size for a three-field curvature test.
weibull_slope = 5.0
log_spread = np.pi / (weibull_slope * np.sqrt(6))


def log_moment(power):
    # u=ln(t/scale); limits leave negligible probability outside.
    return quad(lambda u: u**power * weibull_slope
                * np.exp(weibull_slope * u - np.exp(weibull_slope * u)),
                -8, 1.2, points=[-1, 0], limit=200)[0]


assert abs(np.sqrt(log_moment(2) - log_moment(1)**2) - log_spread) < 1e-7
contrast = (log_reciprocal(9.5) - 2 * log_reciprocal(10.0)
            + log_reciprocal(10.5))
samples = int(np.ceil(6 * (3 * log_spread / contrast)**2))
rng = np.random.default_rng(4)
means = np.log(rng.weibull(weibull_slope, (5000, 3, samples))).mean(axis=2)
simulated_error = np.std(means[:, 0] - 2 * means[:, 1] + means[:, 2])
# Sampling error of this simulated standard deviation is about one percent.
assert abs(simulated_error / (log_spread * np.sqrt(6 / samples)) - 1) < 0.05

# Tunnelling exponent, with and without the image-force barrier.
barrier, mass_ratio, optical_permittivity = 3.1, 0.42, 2.15
wave_factor = np.sqrt(2 * mass_ratio * const.m_e * const.e) / const.hbar * 1e-9
tunnel_constant = 10 * 4 * wave_factor * barrier**1.5 / 3
image_strength = (const.e / (16 * np.pi * const.epsilon_0
                             * optical_permittivity) * 1e9)


def tunnel_exponent(field, image):
    force = field / 10
    root = np.sqrt(barrier**2 - 4 * image * force)
    left, right = (barrier - root) / (2 * force), (barrier + root) / (2 * force)
    middle, half = (left + right) / 2, (right - left) / 2

    def integrand(angle):
        x = middle + half * np.sin(angle)
        height = barrier - force * x - image / x
        return np.sqrt(max(height, 0.0)) * half * np.cos(angle)

    return 2 * wave_factor * quad(integrand, -np.pi / 2, np.pi / 2,
                                  epsabs=1e-11, epsrel=1e-11)[0]


for field in [use_field, stress_field]:
    assert abs(tunnel_exponent(field, 0.0) - tunnel_constant / field) < 1e-6
    y = np.sqrt(4 * image_strength * field / 10) / barrier
    m = (1 - y) / (1 + y)
    correction = np.sqrt(1 + y) * (ellipe(m) - y * ellipk(m))
    assert abs(tunnel_exponent(field, image_strength)
               - tunnel_constant * correction / field) < 1e-6


def rematched_shift(extra):
    """Change in ln(t) at use after value and slope are matched again."""
    h = 1e-3
    slope = (extra(stress_field + h) - extra(stress_field - h)) / (2 * h)
    return (extra(use_field) - extra(stress_field)
            + slope * stress_field**2 * (1 / use_field - 1 / stress_field))


prefactor_shift = rematched_shift(lambda x: -2 * np.log(x))
field_ratio = stress_field / use_field
assert abs(prefactor_shift - 2 * (np.log(field_ratio) - field_ratio + 1)) < 1e-6
image_shift = rematched_shift(lambda x: tunnel_exponent(x, image_strength))

# A mid-oxide sheet of trapped electrons lowers the cathode field.
# The lifetime factors use that field alone, without matching again at stress.
# At the use field the tunnelling path crosses the sheet into the raised field,
# so the factor there overstates the effect of the trapped charge.
trapped_density, static_permittivity = 1e12, 3.9
sheet_jump = (const.e * trapped_density * 1e4
              / (static_permittivity * const.epsilon_0) / 1e8)
field_drop = sheet_jump / 2
intervals = 100
step = thickness / intervals
matrix = (np.diag(-2 * np.ones(intervals - 1))
          + np.diag(np.ones(intervals - 2), 1)
          + np.diag(np.ones(intervals - 2), -1))
source = np.zeros(intervals - 1)
source[intervals // 2 - 1] = step * sheet_jump / 10
source[-1] -= stress_field / 10 * thickness
potential = np.linalg.solve(matrix, source)
assert abs(10 * potential[0] / step - (stress_field - field_drop)) < 1e-8
trap_stress = np.exp(log_reciprocal(stress_field - field_drop)
                     - log_reciprocal(stress_field))
trap_use = np.exp(log_reciprocal(use_field - field_drop)
                  - log_reciprocal(use_field))

# Thermochemical linear law: effect of using the oxide at a lower temperature.
zero_field_barrier, cool_temperature = 2.0, 328.0
boltzmann = const.k / const.e
dipole = gamma * boltzmann * temperature


def thermal_log_life(field, temp):
    return (np.log(stress_life)
            + (zero_field_barrier - dipole * field) / (boltzmann * temp)
            - (zero_field_barrier - dipole * stress_field)
            / (boltzmann * temperature))


activation = zero_field_barrier - dipole * use_field
dT = 0.01
arrhenius = -boltzmann * temperature**2 * (
    thermal_log_life(use_field, temperature + dT)
    - thermal_log_life(use_field, temperature - dT)) / (2 * dT)
cool_gamma = gamma * temperature / cool_temperature
cool_slope = -(thermal_log_life(5.01, cool_temperature)
               - thermal_log_life(4.99, cool_temperature)) / 0.02
assert abs(arrhenius - activation) < 1e-6
assert abs(cool_slope - cool_gamma) < 1e-8
assert abs(thermal_log_life(use_field, temperature)
           - log_linear(use_field)) < 1e-6
cool_factor = np.exp(thermal_log_life(use_field, cool_temperature)
                     - thermal_log_life(use_field, temperature))

# Effect of a five-percent error in the measured slope.
steeper = 1.05 * gamma
slope_linear = np.exp(matched_log_life(
    lambda x: x, steeper, stress_field, stress_life)(use_field)
    - log_linear(use_field))
slope_reciprocal = np.exp(matched_log_life(
    lambda x: 1 / x, steeper, stress_field, stress_life)(use_field)
    - log_reciprocal(use_field))

# Larger area and smaller failure fraction shorten both lifetimes equally.
area_ratio, failed_fraction = 1e4, 1e-4
reduction = (area_ratio / -np.log1p(-failed_fraction))**(1 / weibull_slope)
weibull_time = brentq(lambda x: -np.expm1(-area_ratio * x**weibull_slope)
                      - failed_fraction, 0, 1)
assert abs(weibull_time * reduction - 1) < 1e-6

tunnel_distance = barrier / (use_field / 10)
ballistic_energy = stress_field / 10 * thickness - barrier
oxide_gap = 9.0
assert tunnel_distance < thickness
assert ballistic_energy < oxide_gap


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Stress field", stress_field, "MV/cm")
show("Use field", use_field, "MV/cm")
show("Lifetime slope gamma", gamma, "cm/MV")
show("Same slope in decades", gamma / L, "decades per MV/cm")
show("Lifetime at stress", stress_life, "s")
show("Oxide thickness", thickness, "nm")
show("Stress and reference use temperature", temperature, "K")
show("Matched 1/E constant G", reciprocal_constant, "MV/cm")
show("E-law lifetime at use", life_linear, "s")
show("E-law lifetime at use, converted", life_linear / year, "years")
show("1/E-law lifetime at use", life_reciprocal, "s")
show("1/E-law lifetime at use, converted", life_reciprocal / year, "years")
show("Natural log of lifetime ratio", exponent)
show("Lifetime ratio", life_reciprocal / life_linear)
show("Lifetime ratio in decades", exponent / L, "decades")
show("Ten-year field, E law", ten_linear, "MV/cm")
show("Ten-year field, 1/E law", ten_reciprocal, "MV/cm")
show("Field of tenfold disagreement", tenfold_field, "MV/cm")
show("E-law lifetime there", np.exp(log_linear(tenfold_field)), "s")
show("1/E-law lifetime there", np.exp(log_reciprocal(tenfold_field)), "s")
show("Fit window lower field", window[0], "MV/cm")
show("Fit window upper field", window[-1], "MV/cm")
show("Largest ln-lifetime fit residual", largest_residual)
show("Weibull slope, rough", weibull_slope)
show("Standard deviation of ln lifetime", log_spread)
show("Three-field curvature contrast", contrast)
print(f"Samples per field for three sigma, using mean ln lifetimes: {samples}")
show("SiO2 barrier, rough", barrier, "eV")
show("Tunnelling mass / electron mass, rough", mass_ratio)
show("Tunnelling constant B", tunnel_constant, "MV/cm")
show("Remaining constant G-B", reciprocal_constant - tunnel_constant, "MV/cm")
show("1/E lifetime factor from E^2 prefactor", np.exp(prefactor_shift))
show("Optical relative permittivity, rough", optical_permittivity)
show("1/E lifetime factor from image force", np.exp(image_shift))
show("Trapped electron density, assumed", trapped_density, "cm^-2")
show("Static relative permittivity, rough", static_permittivity)
show("Cathode field drop from trapping", field_drop, "MV/cm")
show("1/E lifetime factor from trapping at stress", trap_stress)
show("1/E factor at use, cathode field drop alone, not rematched", trap_use)
show("Zero-field bond barrier, rough", zero_field_barrier, "eV")
show("Barrier lowering per field", dipole, "eV per MV/cm")
show("E-law activation energy at use", activation, "eV")
show("Cooler use temperature", cool_temperature, "K")
show("Gamma at cooler temperature", cool_gamma, "cm/MV")
show("E-law lifetime factor from cooling", cool_factor)
show("Assumed slope error", 100 * (steeper / gamma - 1), "%")
show("E-law lifetime factor from slope error", slope_linear)
show("1/E-law lifetime factor from slope error", slope_reciprocal)
show("Use area / test area", area_ratio)
show("Permitted failed fraction", failed_fraction)
show("Common lifetime reduction, area and fraction", reduction)
show("Tunnelling distance at use", tunnel_distance, "nm")
show("Ballistic energy at stress, from Fermi level", ballistic_energy, "eV")
show("SiO2 band gap, rough", oxide_gap, "eV")
print("all good")
```

Running it gives:

```
Stress field: 10 MV/cm
Use field: 5 MV/cm
Lifetime slope gamma: 3.5 cm/MV
Same slope in decades: 1.52 decades per MV/cm
Lifetime at stress: 100 s
Oxide thickness: 10 nm
Stress and reference use temperature: 398 K
Matched 1/E constant G: 350 MV/cm
E-law lifetime at use: 3.982e+09 s
E-law lifetime at use, converted: 126.2 years
1/E-law lifetime at use: 1.586e+17 s
1/E-law lifetime at use, converted: 5.026e+09 years
Natural log of lifetime ratio: 17.5
Lifetime ratio: 3.982e+07
Lifetime ratio in decades: 7.6 decades
Ten-year field, E law: 5.724 MV/cm
Ten-year field, 1/E law: 7.005 MV/cm
Field of tenfold disagreement: 7.743 MV/cm
E-law lifetime there: 2.696e+05 s
1/E-law lifetime there: 2.696e+06 s
Fit window lower field: 9.5 MV/cm
Fit window upper field: 10.5 MV/cm
Largest ln-lifetime fit residual: 0.04453
Weibull slope, rough: 5
Standard deviation of ln lifetime: 0.2565
Three-field curvature contrast: 0.1754
Samples per field for three sigma, using mean ln lifetimes: 116
SiO2 barrier, rough: 3.1 eV
Tunnelling mass / electron mass, rough: 0.42
Tunnelling constant B: 241.6 MV/cm
Remaining constant G-B: 108.4 MV/cm
1/E lifetime factor from E^2 prefactor: 0.5413
Optical relative permittivity, rough: 2.15
1/E lifetime factor from image force: 1.098
Trapped electron density, assumed: 1e+12 cm^-2
Static relative permittivity, rough: 3.9
Cathode field drop from trapping: 0.232 MV/cm
1/E lifetime factor from trapping at stress: 2.296
1/E factor at use, cathode field drop alone, not rematched: 30.14
Zero-field bond barrier, rough: 2 eV
Barrier lowering per field: 0.12 eV per MV/cm
E-law activation energy at use: 1.4 eV
Cooler use temperature: 328 K
Gamma at cooler temperature: 4.247 cm/MV
E-law lifetime factor from cooling: 6065
Assumed slope error: 5 %
E-law lifetime factor from slope error: 2.399
1/E-law lifetime factor from slope error: 5.755
Use area / test area: 1e+04
Permitted failed fraction: 0.0001
Common lifetime reduction, area and fraction: 39.81
Tunnelling distance at use: 6.2 nm
Ballistic energy at stress, from Fermi level: 6.9 eV
SiO2 band gap, rough: 9 eV
all good
```
